Small-polaron absorption peak at four times the equal-site hopping barrier

An electron that polarizes the lattice around one site can reach an equal neighbouring site in two ways: light moves it while the nuclei stand still, or heat first brings the nuclei to a configuration in which the two sites have equal energy. If the nuclei are classical and the transfer energy is small, the energy surfaces contain only a lattice stiffness K and an electron–lattice force A. The one energy they can form is A²/K. The vertical energy at the minimum and the barrier are therefore pure numbers times A²/K, and their ratio is a pure number. The shape of the surfaces fixes that number: for the electron on site 1 and on site 2 they are equal parabolas that differ only in the position of the minimum. Light lifts the electron to the second parabola at a full displacement from its minimum, whereas the parabolas cross at half the displacement. Half the displacement costs a quarter of the energy, so the ratio is four. What remains is to show which spectral quantity peaks at the vertical energy, and which measured activation energy equals the barrier.

Let x₁ and x₂ be local distortions at the two sites, each with stiffness K. The force A acts on the distortion of the occupied site. The energies with the electron on site 1 or 2 are

U₁ = ½K(x₁² + x₂²) − A x₁

U₂ = ½K(x₁² + x₂²) − A x₂.

Completing the square gives

U₁ = ½K(x₁ − A/K)² + ½K x₂² − A²/(2K).

The minimum lies at x₁ = A/K, x₂ = 0, and the energy gained by distortion is the polaron energy E_p = A²/(2K). The gap between the surfaces is

y = U₂ − U₁ = A(x₁ − x₂).

At the minimum of U₁ it equals the reorganization energy

λ = A²/K = 2E_p.

For a thermal hop the gap must close, so x₁ = x₂ = x. On this line U₁ = Kx² − Ax, which is lowest at x = A/(2K), with the value −A²/(4K). Measured from the minimum of U₁, the barrier is

E_a = −A²/(4K) + A²/(2K) = A²/(4K) = λ/4.

The ratio does not need two separate local modes. Take any set of harmonic coordinates qᵢ with stiffnesses κᵢ, and let the minimum move by dᵢ when the electron changes site:

U₁ = ½Σκᵢqᵢ²,  U₂ = ½Σκᵢ(qᵢ − dᵢ)².

At qᵢ = 0 the gap is λ = ½Σκᵢdᵢ². In general it is λ − Σκᵢdᵢqᵢ, so the surfaces cross where Σκᵢdᵢqᵢ = λ. Minimizing U₁ under this condition with a multiplier η gives κᵢqᵢ = ηκᵢdᵢ, or qᵢ = ηdᵢ. The condition becomes 2ηλ = λ, hence η = ½, and U₁ = η²λ = λ/4. A distortion shared equally by both electronic states has dᵢ = 0: it adds to E_p but not to λ. The relation λ = 2E_p thus belongs to separate local modes, while E_a = λ/4 is more general.

At temperature T the nuclei fluctuate. With the electron on site 1, x₁ and x₂ are independent Gaussian variables with means A/K and 0, each with variance kT/K by equipartition. The gap is linear in them, so it is Gaussian too, with mean λ and variance A²(2kT/K) = 2λkT. Its probability density is

G(E) = exp[−(E − λ)²/(4λkT)] / √(4πλkT).

Since (E + λ)² − (E − λ)² = 4λE, it obeys

G(−E) = G(E) exp(−E/kT).

This relation will connect emission to absorption.

To find the absorption, let the sites lie at ±a/2 along the electric field, and let the electronic transfer term be −t(|1⟩⟨2| + |2⟩⟨1|) with t > 0. The dipole operator is M = (ea/2)(|1⟩⟨1| − |2⟩⟨2|); the sign of the charge drops out of the squares below. The current operator is J = (i/ħ)[H, M]. The nuclear energy and the site energies commute with M, so the transfer term alone contributes:

⟨1|J|2⟩ = (i/ħ)(−t)(−ea/2 − ea/2) = i e a t/ħ.

Between eigenstates of H whose energies differ by E, the same commutator gives |J| = E|M|/ħ. To lowest order in t the transition dipole is therefore

|M| = e a t/E.

A field F cos ωt, with E = ħω, adds −MF cos ωt to the Hamiltonian. Its absorbing part has amplitude F/2. The golden rule, averaged over the nuclear configurations, gives the upward rate

W₊ = (2π/ħ)(F/2)²(eat/E)² G(E).

Stimulated emission takes place from configurations in which the other site is lower by E, so W₋ has G(−E) in place of G(E). The site on which the electron starts makes no difference, by symmetry. The mean absorbed power is E(W₊ − W₋), and it also equals ½σVF², where σ is the real conductivity and V the volume. Equating the two and using the relation for G(−E) gives, for one electron and one bond,

σV = π(e²a²/ħ)(t²/E)[1 − exp(−E/kT)] G(E).

The quantity with its maximum at λ is thus G, which is proportional to ωσ/[1 − exp(−ħω/kT)]. For this Franck–Condon density,

ħω_max = λ = 4E_a.

The conductivity itself carries an extra factor 1/E and peaks lower. Where exp(−E/kT) is negligible, setting the derivative of ln σ to zero gives

−1/E − (E − λ)/(2λkT) = 0,

or E² − λE + 2λkT = 0. The upper root is the maximum:

E_σ = (λ/2)[1 + √(1 − 8kT/λ)] ≈ λ − 2kT.

The last form holds for 8kT much smaller than λ. An absorption coefficient has the same maximum as σ if the refractive index is constant across the band.

The Gaussian form can be tested against a fully quantum two-site model, diagonalized with its transfer term. With λ = 1 eV, t = 0.001 eV, a vibrational quantum of 0.01 eV and T = 300 K, the Franck–Condon peak from a fit to the quantum spectrum lies at 0.999 eV. The quantum spectrum consists of separate lines, so its conductivity is averaged over intervals one vibrational quantum wide. Between 0.6 and 1.4 eV this average differs from the formula by at most 1.3 percent of the formula's value.

The thermal hop uses the same density G, at zero gap. Near a crossing let the gap change in time s as y = vs. First-order perturbation theory gives the amplitude on the other site as

c₂ = (it/ħ) ∫ exp[ivs²/(2ħ)] ds,

with s running from −∞ to ∞. The squared modulus of the integral is 2πħ/|v|, so the hopping probability in one passage is

P = |c₂|² = 2πt²/(ħ|v|).

This is the weak limit of the Landau–Zener law. Passages with speed v occur at the rate G(0)|v| per unit time, weighted with the thermal distribution of v. The factor |v| cancels, and if successive passages are independent, the hopping rate is

Γ = (2π/ħ)t²G(0) = (2π/ħ)t² exp(−λ/4kT)/√(4πλkT).

The exponent contains E_a = λ/4. An Arrhenius plot has a slightly different slope because of the prefactor. With β = 1/kT and fixed λ and t, ln Γ = constant + ½ ln β − βλ/4, so

−d ln Γ/dβ = E_a − kT/2.

On a line of equal sites with rate Γ to each neighbour, the mean square displacement after time s is 2Γa²s. The diffusion constant is a²Γ, and the Einstein relation gives the mobility

μ = e a²Γ/kT.

The additional factor β changes the slope to E_a − 3kT/2. For classical nuclei and weak transfer, 3kT/2 must therefore be added to the mobility slope before it is multiplied by four.

The optical formula was derived for E well above 2t, but its formal continuation to zero frequency gives the same mobility. As E → 0, [1 − exp(−E/kT)]/E → 1/kT, and one bond contributes π(e²a²/ħ)t²G(0)/kT = e²a²Γ/(2kT). Each carrier on a dilute line has two bonds, so the sum is e²a²Γ/kT = eμ. Optical absorption reads G at its maximum and dc hopping reads it in its tail. The two densities have the ratio G(λ)/G(0) = exp(λ/4kT); the ratio of the optical to the dc conductivity is smaller by the factor kT/λ.

For numbers, consider a line of diagonal titanium–titanium hops in a reduced rutile TiO₂ film of a resistive memory. Rough inputs are λ = 1.0 eV, t = 0.01 eV, a = 0.36 nm, a vibrational quantum ħω₀ = 0.05 eV and T = 300 K, where kT = 0.02585 eV. The barrier is 1.0/4 = 0.25 eV and the Franck–Condon peak lies at 1.0 eV, a wavelength of 1240 nm. The full width at half maximum is

√(8 ln 2 × 2λkT) = √(5.545 × 0.0517) eV = 0.535 eV.

The band is broad, so the shift of the conductivity peak to 0.945 eV is small compared with its width. At 600 K, with λ fixed, that peak moves to 0.883 eV.

With G(0) = 1.11×10⁻⁴ eV⁻¹, the rate to one neighbour is

Γ = 2π(0.01 eV)²(1.11×10⁻⁴ eV⁻¹)/(6.58×10⁻¹⁶ eV s) = 1.06×10⁸ s⁻¹.

The mobility along the line is

μ = (3.6×10⁻⁸ cm)²(1.06×10⁸ s⁻¹)/(0.02585 V) = 5.3×10⁻⁶ cm²/Vs.

The Arrhenius slopes at 300 K are 0.237 eV for the rate and 0.211 eV for the mobility. Four times the latter is 0.84 eV, well below the peak at 1.0 eV, although the underlying barrier obeys the factor of four.

For n = 10²⁰ cm⁻³ carriers, two bonds each, the conductivity at 1 eV is 2nπ(e²a²/ħ)t²G(λ)/λ. With G(λ) = 1.754 eV⁻¹ this is 0.0348 S/cm. A wave in a medium of refractive index n_r carries the intensity ½ε₀cn_rF² and loses the power ½σF² per volume, so its absorption coefficient is α = σ/(ε₀cn_r). For n_r = 2.5,

α = 3.48 S/m × 377 Ω/2.5 = 524 m⁻¹ = 5.24 cm⁻¹.

Over a path of 10 nm this line of hops absorbs a fraction αL = 5.2×10⁻⁶. In a real film on a transparent substrate, reflections at the faces and the other diagonal neighbours of each site change this number, but the contribution of the diagonal hops to the transmission signal stays of the order of ten parts per million. Hops with a larger transfer energy can absorb much more, because σ grows as t² to lowest order in t.

The classical assumption is poor in this example, because the vibrational quantum is about twice kT at 300 K. Its effect follows from the overlaps of displaced oscillator states, averaged over the thermal population of the initial levels. A single mode gives separate lines; here they are read as a smooth envelope, on the assumption that mode dispersion broadens them. The envelope then peaks at 0.981 eV, close to the classical value, but the Arrhenius slope of the rate falls from 0.237 to 0.183 eV, and the rate itself is 2.16 times the classical one. The overlaps allow transitions between vibrational levels that lie below the classical crossing, and these supply about three quarters of the rate. The envelope is also wider, 0.61 eV instead of 0.535 eV, so the conductivity peak drops from 0.945 to about 0.91 eV, and σ and α at 1 eV fall by about 12 percent. The ratio of peak to rate slope is 0.981/0.183 = 5.4. At 600 K the quantum slope is 0.208 eV and the classical one 0.224 eV, so the difference between them has narrowed from 0.054 to 0.016 eV. The factor of four is thus a statement about the classical barrier, not about the slope of any low-temperature plot.

The transfer energy must also be small enough for a passage to end most often without a hop. For a single mode frequency ω₀, the speed v has variance 2λkTω₀², and the mean of |v| is 2ω₀√(λkT/π). The mean hopping probability per passage is then

P̄ = (2πt²/ħ)/⟨|v|⟩ = π^(3/2)t²/[ħω₀√(λkT)].

It is 0.069 for t = 0.01 eV, so the weak-passage treatment is reasonable as a first estimate. Slow passages saturate: the full Landau–Zener probability, averaged over the speeds, lowers the rate by about 9 percent, or by about 18 percent if recrossings are counted, while the Arrhenius slope changes by less than 0.002 eV. For t = 0.1 eV the expression gives 6.9, which cannot be a probability: the nonadiabatic rate has failed.

With such a transfer energy the nuclei move on the lower mixed surface instead. The lowest nuclear energy at fixed gap is (y − λ)²/(4λ) on surface 1, which is kT times the exponent in G with its sign reversed. Surface 2 lies higher by y. Their mean is (y² + λ²)/(4λ), and diagonalizing the two-state matrix gives the lower surface

E₋(y) = (y² + λ²)/(4λ) − ½√(y² + 4t²).

Its derivative vanishes at y = 0 and, for 2t < λ, where √(y² + 4t²) = λ. The root is the gap between the mixed surfaces, so the vertical energy at the minimum is still λ. There E₋ = (2λ² − 4t²)/(4λ) − λ/2 = −t²/λ, while at the top E₋(0) = λ/4 − t. The adiabatic barrier is therefore

λ/4 − t + t²/λ.

For t = 0.1 eV it is 0.16 eV, and the ratio of vertical energy to barrier rises to 6.25.

Unequal sites break the relation in another way. If site 2 is higher by ε, the mean gap becomes λ + ε while its variance stays the same. The peak of G moves to λ + ε, and setting y = 0 gives the barrier

(λ + ε)²/(4λ).

The ratio is 4λ/(λ + ε). Across 0.36 nm, a field of 1 MV/cm, which a real film may not withstand for long, gives |ε| = 0.036 eV, with barriers of 0.232 eV downhill and 0.268 eV uphill. A site difference of 0.1 eV gives 0.2025 and 0.3025 eV, and ratios of 4.4 and 3.6.

A change of stiffness on the occupied site matters less. Let that stiffness be K′. The minimum of U₁ is at x₁ = A/K′, with energy −A²/(2K′), and U₂ there is KA²/(2K′²). The vertical energy is A²(K + K′)/(2K′²). On x₁ = x₂ the lowest energy is −A²/[2(K + K′)], so the barrier is A²K/[2K′(K + K′)]. Their ratio is

(K + K′)²/(KK′) = 4 + (K′ − K)²/(KK′).

The deviation is quadratic: a site 20 percent stiffer when occupied gives 4.033. The surfaces also cross where x₁ + x₂ = 2A/(K′ − K), but for this stiffness change that crossing is far from the minimum and much higher in energy.

Beside a real rutile film, the inputs above are rough values for one kind of hop, not a calculated electronic structure. The mobility of 5×10⁻⁶ cm²/Vs is far below the rough 0.1 to 1 cm²/Vs of rutile crystals at room temperature, so this diagonal line cannot stand for the whole dc transport. Hops along the titanium chains have a larger transfer energy, for which 0.1 eV serves here as a rough value and the two-site adiabatic barrier as an estimate. With a hop length of 0.296 nm, the same λ and ħω₀, and a hopping rate (ω₀/2π) exp(−0.16 eV/kT) to each neighbour, the classical mobility along a chain is of the order of 10⁻³ cm²/Vs. This is still far below the crystal values, so this classical estimate does not explain the transport in rutile crystals. It depends strongly on the rough transfer energy: for t = 0.2 eV the two-site barrier is 0.09 eV and the mobility rises to about 10⁻² cm²/Vs. A switching film also contains oxygen vacancies and disorder, which break the assumption of equal sites; an offset of 0.1 eV raises the barrier of a single uphill hop by about 0.05 eV and lowers that of the reverse hop by about as much. Division of an optical peak in such a film by four gives an estimate of the equal-site barrier for weak transfer, λ/4, if the band comes from small-polaron transfer between sites whose energies differ by much less than λ, the transfer energy is much smaller than λ (on a chain the final states spread over a band of width 4t, and with λ = 1 eV and t = 0.1 eV the corrected peak at 300 K already falls to about 0.96 eV), the lattice response is harmonic with vibrational quanta much smaller than λ, and the peak has been corrected for the factor 1/E in the conductivity. Predicting a measured activation energy from that barrier also requires weak transfer, nearly classical vibrations, nearly equal sites along the whole path and the correction for the prefactor. If the conductivity is measured instead of the mobility, the number of mobile carriers must not change with temperature. The numerical output lists the main values used here.

Table of computed values

```
Test dimer, vertical energy / barrier: 4
Test five modes, vertical energy / barrier: 4
Quantum dimer test, vibrational quantum: 0.01 eV
Quantum dimer test, Franck-Condon peak: 0.9992 eV
Quantum dimer test, worst deviation: 1.3 percent
Reorganization energy (input): 1 eV
Transfer energy (input): 0.01 eV
Hop length (input): 0.36 nm
Vibrational quantum (input): 0.05 eV
Temperature (input): 300 K
Carrier density (input): 1e+20 cm^-3
Refractive index (input): 2.5
Film thickness (input): 10 nm
Thermal energy: 0.02585 eV
Polaron energy: 0.5 eV
Hopping barrier: 0.25 eV
Franck-Condon peak: 1 eV
Peak wavelength: 1240 nm
Full width at half maximum: 0.535 eV
Conductivity peak at 300 K: 0.9453 eV
Conductivity peak at 600 K: 0.8829 eV
Gap density at zero gap: 0.000111 1/eV
Gap density at its peak: 1.754 1/eV
Hop rate to one neighbour: 1.06e+08 1/s
Mobility: 5.3e-06 cm2/Vs
Arrhenius slope of rate: 0.2371 eV
Arrhenius slope of mobility: 0.2112 eV
Optical conductivity at 1 eV: 0.0348 S/cm
Absorption coefficient at 1 eV: 5.24 1/cm
Absorbed fraction in film: 5.2e-06
Quantum envelope peak at 300 K: 0.9812 eV
Quantum rate slope at 300 K: 0.1826 eV
Classical rate slope at 300 K: 0.2371 eV
Quantum envelope peak at 600 K: 0.9887 eV
Quantum rate slope at 600 K: 0.2079 eV
Classical rate slope at 600 K: 0.2241 eV
Quantum / classical rate at 300 K: 2.16
Weak-passage hop probability: 0.0693
Adiabatic barrier, small transfer: 0.2401 eV
Larger transfer energy (input): 0.1 eV
Weak-passage value, larger transfer: 6.93 (invalid if > 1)
Adiabatic barrier, larger transfer: 0.16 eV
Peak / barrier, larger transfer: 6.25
Electric field (input): 1 MV/cm
Site offset from field: 0.036 eV
Downhill barrier in field: 0.2323 eV
Uphill barrier in field: 0.2683 eV
Site disorder (input): 0.1 eV
Downhill barrier, disorder: 0.2025 eV
Uphill barrier, disorder: 0.3025 eV
Peak / barrier, 20 percent stiffer site: 4.033
```
